# Electron-phonon pyroelectricity in wurtzite GaN: response to changed conditions

## Question

A harmonic model of wurtzite GaN is held at fixed strain, zero macroscopic field and fixed mean atomic positions between 0 and 1000 K. $P$ is the polarisation component along a $c$ direction fixed in the crystal.

The modes have a Debye spectrum with $\Theta=$ 600 K (compiled value, Ioffe Institute). The ratio $P''_k/\omega_k^2=b$ is assumed equal for all modes, and the classical limit of the pyroelectric coefficient is assumed to be $p_\infty=$ −3.00 µC m⁻² K⁻¹.

Starting from 300 K, predict the sign and size of the change in $p=dP/dT$ when, one at a time,

1. the crystal is heated to 1000 K or cooled to 30 K;
2. all force constants are multiplied by $r=$ 1.2, with the Born charges and their displacement derivatives held fixed;
3. all atomic masses are multiplied by the same $r$, with the force constants and charge derivatives held fixed.

Repeat changes 2 and 3 at 30 K and 1000 K.

## Solution

### The governing result

Let $Q_k$ be real, mass-weighted normal coordinates with potential energy $\tfrac12\sum_k\omega_k^2Q_k^2$, uniform translations omitted. Expand the Born-Oppenheimer polarisation to second order in $Q_k$. In harmonic equilibrium $\langle Q_k\rangle=0$ and $\langle Q_kQ_l\rangle=0$ for $k\ne l$, so

$$\Delta P=\frac12\sum_k P''_k\langle Q_k^2\rangle,\qquad \langle Q_k^2\rangle=\frac{\hbar(2n_k+1)}{2\omega_k},$$

where $n_k$ is the Bose-Einstein occupation. The coefficient is the displacement derivative of the Born charges, projected on the mode:

$$P''_k=\frac1V\sum_{ij}\frac{\partial Z^*_i}{\partial u_j}\frac{e_{ki}e_{kj}}{\sqrt{M_iM_j}} .$$

Here $i,j$ label the atomic Cartesian coordinates of the whole crystal of volume $V$, $e_{ki}$ are orthonormal eigenvectors, and $Z^*_i=V\,\partial P/\partial u_i$.

With the mode heat capacity $c_k=\hbar\omega_k\,dn_k/dT$, differentiation at fixed $\omega_k$ and $P''_k$ gives

$$p=\frac12\sum_k\frac{P''_k\,c_k}{\omega_k^2}.$$

For the Debye spectrum with $3N$ modes and constant $b$, this becomes

$$p=p_\infty D(x),\quad x=\frac{\Theta}{T},\quad p_\infty=\frac{3Nk_Bb}{2},\quad D(x)=\frac{3}{x^3}\int_0^x\frac{t^4e^t}{(e^t-1)^2}\,dt .$$

### Prediction by reasoning

**Temperature.** Each heat capacity is $c_k=k_B(y/\sinh y)^2$ with $y=\hbar\omega_k/2k_BT$. Since $\sinh y/y=1+y^2/6+\dots$ has positive coefficients, $c_k$ rises with $T$ towards $k_B$. Heating therefore makes $p$ more negative, but never beyond $p_\infty$. Cooling brings $p$ towards zero, with $D\to4\pi^4/(5x^3)$, so $p\propto T^3$ in the cold limit.

**Stiffer bonds.** $P''_k$ is unchanged, while $\omega_k^2\to r\omega_k^2$ and $\Theta\to\sqrt r\,\Theta$. Hence

$$\frac{p_{\text{stiff}}}{p}=\frac1r\,\frac{D(\sqrt r\,x)}{D(x)} .$$

Both factors are below 1: the vibration amplitudes shrink and the modes are less thermally excited. The magnitude of $p$ falls, so $p$ itself moves upwards.

**Heavier atoms.** Both $P''_k$ and $\omega_k^2$ are divided by $r$. Their ratio is unchanged, and $\Theta\to\Theta/\sqrt r$. Hence

$$\frac{p_{\text{heavy}}}{p}=\frac{D(x/\sqrt r)}{D(x)} .$$

This exceeds 1, so $p$ becomes more negative. In the classical limit the mass drops out.

**Bounds.** $D(x)$ falls with $x$, but $x^3D(x)$ rises because its integrand is positive. For $r>1$ these two facts give

$$r^{-5/2}<\frac{p_{\text{stiff}}}{p}<r^{-1},\qquad 1<\frac{p_{\text{heavy}}}{p}<r^{3/2}.$$

The hot limits are $r^{-1}$ and 1; the cold limits are $r^{-5/2}$ and $r^{3/2}$. For the given $r$, the stiffening factor lies between 0.634 and 0.833, and the mass factor between 1 and 1.31.

### Calculation

Numerical integration of $D$ gives:

| $T$ (K) | $D(\Theta/T)$ | $p$ (µC m⁻² K⁻¹) | $p_{\text{stiff}}/p$ | $p_{\text{heavy}}/p$ |
|---|---|---|---|---|
| 30 | 0.00974 | −0.0292 | 0.634 | 1.31 |
| 300 | 0.825 | −2.48 | 0.803 | 1.03 |
| 1000 | 0.982 | −2.95 | 0.830 | 1.00 |

**Change 1.** Heating from 300 K to 1000 K multiplies $p$ by 1.19; cooling to 30 K multiplies it by 0.0118.

**Change 2.** At 300 K, stiffening reduces $|p|$ by 19.7 percent, a change of +0.487 µC m⁻² K⁻¹.

**Change 3.** At 300 K, the heavier masses increase $|p|$ by 3.14 percent, a change of −0.0777 µC m⁻² K⁻¹.

At 1000 K both factors lie within 1 percent of their hot limits; at 30 K both lie within 1 percent of their cold limits. The ratios follow from the Debye spectrum and constant $b$; the absolute coefficients also depend on the assumed $p_\infty$.